Formal potential of Zn²⁺/Zn in sodium perchlorate from specific ion interaction theory

The formal potential E°′ of a metal ion collects the standard potential and the activity coefficient of the ion into one number. With it, the Nernst equation can be written in molalities. This page calculates E°′ for a model of zinc ion in sodium perchlorate and then uses it to find equilibrium potentials and a deposition threshold.

PROBLEM

A zinc electrode stands in a solution of 1 mol/kg NaClO₄ in water at 298.15 K. Zinc is added as Zn(ClO₄)₂. Both salts are fully dissociated, and zinc is present as Zn²⁺, without complexes or hydrolysis products. The electrode is pure bulk zinc at the standard pressure, and Zn²⁺/Zn is the reaction at equilibrium on it.

Parameters of the model, all assumed:

  standard potential of Zn²⁺/Zn            E° = −0.76 V
  interaction coefficient of Zn²⁺, ClO₄⁻   ε(Zn,ClO₄) = 0.3 kg/mol
  interaction coefficient of H⁺, ClO₄⁻     ε(H,ClO₄) = 0.15 kg/mol
  Debye–Hückel coefficients                A = 0.509, B = 1.5

The results below are those of the model with these parameters.

Find:

(a) the activity coefficient of trace Zn²⁺ and the formal potential against the standard hydrogen electrode (SHE), and the change in E°′ if ε(Zn,ClO₄) is raised by 0.05 kg/mol;
(b) the equilibrium potential at a zinc molality of 0.05 mol/kg, first with the trace value of the activity coefficient, then with the full composition of the solution;
(c) the formal potential against a hydrogen electrode that stands in the same medium;
(d) the NaClO₄ molality at which the formal potential is lowest;
(e) the zinc molality above which zinc deposition is thermodynamically downhill on a zinc electrode held at −0.85 V against SHE, with the trace value of the activity coefficient.

CONVENTIONS

Potentials are reduction potentials: the potential of the zinc electrode minus that of the reference. The SHE has H⁺ at unit activity and H₂ at unit fugacity relative to the standard pressure. The liquid junction potential between the SHE and the zinc solution is not part of E.

Molalities m are in mol per kg of water, and m° = 1 mol/kg. The activity of an ion i is aᵢ = γᵢ mᵢ/m°, with γᵢ → 1 at infinite dilution. The ionic strength is I = ½ Σ mᵢ zᵢ², summed over all ions. The symbol log means the logarithm to base 10, and ln the natural one.

"Trace" means the limit in which the zinc molality goes to zero while the NaClO₄ molality stays fixed.

SOLUTION

Step 1. From the cell reaction to the formal potential

For a metal ion of charge z, the cell reaction against the hydrogen electrode is

  M^z+ + (z/2) H₂ → M + z H⁺

It transfers z electrons per metal ion, so its reaction Gibbs energy is ΔG = −zFE. In the SHE, H⁺ and H₂ have unit activity, and the pure metal has unit activity too. The activity of M^z+ is then the one that remains in the reaction quotient:

  ΔG = ΔG° − RT ln a(M)

Here a(M) denotes the activity of the dissolved ion. Division by −zF gives

  E = E° + (RT/zF) ln a(M)

Insert a(M) = γ(M) m(M)/m° and separate the two factors:

  E = E° + (RT/zF) ln γ(M) + (RT/zF) ln[m(M)/m°]

The formal potential is the sum of the first two terms:

  E°′ = E° + (RT ln 10/(zF)) log γ(M)    (1)

  E = E°′ + (RT/zF) ln[m(M)/m°]    (2)

At fixed γ(M), E°′ is a constant of the medium.

Step 2. The activity coefficient

Specific ion interaction theory can be stated as a model for the excess Gibbs energy of a solution that contains a mass w of water:

  G_ex = w RT ln 10 · g

  g = −2 ∫₀^I D(I′) dI′ + Σ_c Σ_a ε(c,a) m_c m_a

  D(I) = A √(I/m°) / (1 + B √(I/m°))

The index c runs over cations and a over anions. The first term depends on the charges through I alone. The second adds a specific contribution for each pair of opposite charge. Pairs of like charge have no specific term in this model.

The activity coefficient follows from RT ln γᵢ = ∂G_ex/∂nᵢ at fixed T, pressure, w and amounts of the other ions. Since mᵢ = nᵢ/w, the mass w cancels:

  log γᵢ = ∂g/∂mᵢ

Each molality is varied independently here. This is the convention by which the model assigns a coefficient to a single ion.

For the metal ion, ∂I/∂m(M) = z²/2. The integral therefore contributes −2D · z²/2 = −z²D. The pair term contributes the sum of ε(M,a) m_a over the anions. Hence

  log γ(M) = −z² D + Σ_a ε(M,a) m_a    (3)

The coefficient of Na⁺ with ClO₄⁻ has dropped out, because its term in g does not contain m(M).

Equations (1) and (3) together give the formula for the formal potential:

  E°′ = E° + (RT ln 10/(zF)) [−z² D + Σ_a ε(M,a) m_a]    (4)

Step 3. Part (a): trace zinc in the medium

For z = 2 the factor in front of the bracket, called k from here on, is

  k = RT ln 10/(2F)
    = 8.3145 J/(mol K) × 298.15 K × 2.3026 / (2 × 96485 C/mol)
    = 0.02958 J/C = 29.58 mV

In the trace limit, Na⁺ and ClO₄⁻ are the ions that count in I. Both have unit charge and the molality of the salt, so

  I = ½ (1 + 1) mol/kg = 1 mol/kg

The Debye–Hückel term is

  D = 0.509 × √1 / (1 + 1.5 × √1) = 0.2036

The two contributions to log γ(Zn) are

  −z² D = −4 × 0.2036 = −0.8144
  ε(Zn,ClO₄) m(ClO₄) = 0.3 kg/mol × 1 mol/kg = 0.300

Their sum and the activity coefficient are

  log γ(Zn) = −0.5144
  γ(Zn) = 0.306

The shift of the potential is

  k log γ(Zn) = 29.58 mV × (−0.5144) = −15.2 mV

and the formal potential is

  E°′ = −0.76 V + (-0.0152 V) = -0.7752 V against SHE

The shift is negative because the Debye–Hückel term outweighs the specific term at this molality. The medium stabilises the dissolved ion relative to its standard state, and a stabilised ion is harder to reduce.

Equation (4) is linear in ε(Zn,ClO₄), so a change δε moves the formal potential by

  δE°′ = k m(ClO₄) δε
       = 29.58 mV × 1 mol/kg × 0.05 kg/mol
       = 1.48 mV

A larger ε makes the formal potential less negative.

Step 4. Part (b): a finite zinc molality

With the trace value of γ(Zn), equation (2) gives

  E = E°′ + k log[m(Zn)/m°]
    = -0.7752 V + 0.02958 V × (−1.301)
    = -0.8137 V

The zinc salt also changes the medium. Each mole of Zn(ClO₄)₂ brings two moles of perchlorate, so

  m(ClO₄) = 1 mol/kg + 2 × 0.05 mol/kg = 1.10 mol/kg

The ionic strength contains sodium, zinc with weight 4, and perchlorate:

  I = ½ (1 + 4 × 0.05 + 1.10) mol/kg = 1.15 mol/kg

At this ionic strength D = 0.2092, and equation (3) gives

  log γ(Zn) = −4 × 0.2092 + 0.3 kg/mol × 1.10 mol/kg = −0.5070

The equilibrium potential for the full composition is

  E = E° + k {log γ(Zn) + log[m(Zn)/m°]} = -0.8135 V

It lies above the trace result by 0.22 mV. Two changes in log γ(Zn) compete here. The larger ionic strength contributes −0.0226, and the added perchlorate contributes 0.0300. The second has the larger magnitude, so γ(Zn) rises and the potential rises with it.

Step 5. Part (c): a hydrogen electrode in the same medium

Now let both half-cells contain the same NaClO₄ medium, one with trace Zn²⁺ and the other with trace H⁺. The H₂ is at unit fugacity.

The junction potential of this cell vanishes in the trace limit. In the diffusion potential, each ion enters as its transport number times the change of its chemical potential, divided by its signed charge number. For a trace ion, the transport number is proportional to mᵢ, and the change of chemical potential is RT dmᵢ/mᵢ to leading order. The product is proportional to dmᵢ, and its integral goes to zero with the trace molality. The chemical potentials of Na⁺ and ClO₄⁻ become equal on both sides in the same limit.

For H⁺ + e⁻ → ½ H₂, the argument of Step 1 gives a formal potential of (RT ln 10/F) log γ(H) against SHE. This equals 2k log γ(H). Subtracting it from the formal potential of zinc gives

  E°′(same medium) = E° + k [log γ(Zn) − 2 log γ(H)]    (5)

Equation (3) with z = 1 gives

  log γ(H) = −D + ε(H,ClO₄) m(ClO₄)
           = −0.2036 + 0.15 kg/mol × 1 mol/kg
           = −0.0536

The bracket in (5) is therefore

  −0.5144 − 2 × (−0.0536) = −0.4072

and the formal potential is

  E°′(same medium) = −0.76 V + 0.02958 V × (−0.4072) = -0.7720 V

This value does not depend on how activity coefficients are assigned to single ions. Suppose that another convention adds zᵢλ to log γᵢ for every ion in the medium, with one common number λ. The coefficient of a neutral salt stays the same, because the charges of its ions add up to zero. The bracket in (5) changes by 2λ − 2λ = 0. The bracket in (4), in contrast, changes by 2λ. The value of part (a) therefore belongs to the single-ion convention of Step 2, and has to be quoted with it.

Step 6. Part (d): the lowest formal potential

For trace zinc in NaClO₄ of molality m, I = m and m(ClO₄) = m. With s = √(m/m°), the derivative of the Debye–Hückel term is

  dD/dm = ½ A / [m° s (1 + B s)²]

With z = 2, the slope of log γ(Zn) is then

  d log γ(Zn)/dm = ε(Zn,ClO₄) − ½ z² A / [m° s (1 + B s)²]

The subtracted term falls steadily from arbitrarily large values to zero as m grows. For positive ε(Zn,ClO₄) the slope thus changes sign once, from negative to positive, and log γ(Zn) has a single minimum. Its position obeys

  s (1 + B s)² = ½ z² A / [ε(Zn,ClO₄) m°]    (6)

Since ½ z² = 2, the right-hand side is

  2 × 0.509 / (0.3 kg/mol × 1 mol/kg) = 3.393

and the root is s = 0.7507. The molality at the minimum is

  m = s² m° = 0.564 mol/kg

By equation (1), E°′ is lowest where log γ(Zn) is lowest. Four compositions of the medium show the course of the formal potential:

  m(NaClO₄) in mol/kg     log γ(Zn)      E°′ − E° in mV
  0.1                     -0.407         -12.0
  0.564                   -0.550         -16.3
  1                       -0.514         -15.2
  3                       -0.080         -2.4

The medium of part (a) lies beyond the minimum. Adding more NaClO₄ to it raises the formal potential of zinc.

Step 7. Part (e): the deposition threshold

Let the electrode be held at a potential E_h against SHE. The reduction of Zn²⁺ then takes its electrons at E_h, and its Gibbs energy is

  ΔG = zF (E_h − E)

where z = 2 and E is the equilibrium potential from equation (2). Deposition is downhill when E_h < E, that is, when the zinc molality exceeds the value that makes E equal to E_h:

  m_eq = m° × 10^[(E_h − E°′)/k]    (7)

The exponent is

  (−0.85 V − (-0.7752 V)) / 0.02958 V = −2.528

and the threshold is

  m_eq = 0.00296 mol/kg = 2.96 mmol/kg

If γ(Zn) were set to 1, E° would replace E°′ in (7), and the threshold would come out as 0.907 mmol/kg. The ratio of the two thresholds is

  10^[(E° − E°′)/k] = 1/γ(Zn) = 3.27

The medium thus raises the zinc molality needed for deposition at a given potential by the factor 1/γ(Zn). At equal activity the threshold is the same in both cases: the smaller activity coefficient is made up for by the larger molality.